# When and why ungated indium arsenide surfaces accumulate electrons: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Why InAs surfaces with enough surface states accumulate electrons without a gate.

Result under test: surface states of uniform density D, neutral when filled up
to the charge-neutrality level (CNL), hold the sheet charge D*(cnl - mu_s), and
this balances the screening charge of the crystal at one surface Fermi level
lying, for a local electron gas, between its flat-band value and the CNL. In that
model the surface is positive exactly when the CNL lies above the bulk Fermi level.

Symbols: mu = Fermi level minus local conduction-band minimum (eV), mu_s at the
surface, mu_b in the bulk; cnl = CNL minus conduction-band minimum (eV);
K = e^2/permittivity (eV nm); doping = donors minus acceptors (nm^-3);
sheet charges in elementary charges per nm^2; alpha = Kane nonparabolicity (1/eV).
"""
import numpy as np
from scipy.constants import e, epsilon_0, hbar, m_e, k
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical InAs parameters
GAP, MASS, HOLE_MASS, EPS_R = 0.354, 0.023, 0.41, 15.1
TEMP, DONORS, CNL, STATES = 300.0, 2e16, 0.15, 1e13   # K, cm^-3, eV, cm^-2/eV
VOL, AREA = 1e-21, 1e-14            # cm^-3 -> nm^-3 and cm^-2 -> nm^-2
H2 = hbar**2 / (2 * m_e) / e * 1e18  # hbar^2/(2 m_e) in eV nm^2
KB = k / e
KT = KB * TEMP
K = e / (epsilon_0 * EPS_R) * 1e9
U_MAX = np.sqrt(1.3)                # energy cut-off 1.3 eV, energy = u^2


def dos_weights(mass, alpha, points):
    u = np.linspace(0, U_MAX, points)
    w = (mass / H2)**1.5 / (2 * np.pi**2) * 2 * u**2
    w = w * np.sqrt(1 + alpha * u**2) * (1 + 2 * alpha * u**2) * u[1]
    return u**2, w


def density(mu, mass, alpha=0.0, kT=KT, points=200):
    """Carrier density and its derivative with respect to mu."""
    energy, w = dos_weights(mass, alpha, points)
    f = expit((np.atleast_1d(mu)[:, None] - energy) / kT)
    return f @ w, (f * (1 - f)) @ w / kT


def pressure(mu, mass, alpha=0.0, kT=KT, points=200):
    energy, w = dos_weights(mass, alpha, points)
    return float(kT * np.logaddexp(0, (mu - energy) / kT) @ w)


def excess(mu, doping, alpha=0.0, kT=KT, points=200):
    """Electrons minus holes minus net donors, and its derivative."""
    n, dn = density(mu, MASS, alpha, kT, points)
    p, dp = density(-GAP - mu, HOLE_MASS, 0.0, kT, points)
    return n - p - doping, dn + dp


def bulk_level(doping, **opt):
    return brentq(lambda m: float(excess(m, doping, **opt)[0][0]), -0.5, 0.8)


def screening_charge(mu_s, mu_b, doping, alpha=0.0, kT=KT, points=200):
    """Sheet density of net negative screening charge from the first integral."""
    def total(m):
        return (pressure(m, MASS, alpha, kT, points)
                + pressure(-GAP - m, HOLE_MASS, 0.0, kT, points) - doping * m)
    work = max(total(mu_s) - total(mu_b), 0.0)
    return np.sign(mu_s - mu_b) * np.sqrt(2 * work / K)


def balance(doping, cnl, states, **opt):
    """Surface level, bulk level and surface charge from the algebraic balance."""
    mu_b = bulk_level(doping, **opt)
    mu_s = brentq(lambda m: states * (cnl - m)
                  - screening_charge(m, mu_b, doping, **opt), mu_b, cnl)
    return mu_s, mu_b, states * (cnl - mu_s)


def solve_poisson(charge, mu, h, states, cnl):
    """Newton solution of Poisson's equation on a mesh, zero field at the back."""
    vol = np.full(mu.size, h)
    vol[[0, -1]] = h / 2
    for _ in range(300):
        s, ds = charge(mu)
        flux = np.diff(mu) / h
        res = -K * vol * s
        res[:-1] += flux
        res[1:] -= flux
        res[0] += K * states * (cnl - mu[0])
        band = np.zeros((3, mu.size))
        band[0, 1:] = band[2, :-1] = 1 / h
        band[1] = -2 / h - K * vol * ds
        band[1, [0, -1]] += 1 / h
        band[1, 0] -= K * states
        step = solve_banded((1, 1), band, -res)
        size = np.max(np.abs(step))
        mu = mu + step * min(1.0, 0.1 / max(size, 1e-30))
        if size < 1e-9:
            return mu
    raise RuntimeError("Poisson iteration did not converge")


def mesh_solution(doping, cnl, states, alpha=0.0, length=400.0, h=0.5):
    z = np.arange(0, length + h / 2, h)
    start = np.full(z.size, bulk_level(doping, alpha=alpha))
    return z, solve_poisson(lambda m: excess(m, doping, alpha), start, h, states, cnl)


def quantum_solution(doping, cnl, states, length=400.0, h=0.5):
    """Schroedinger-Poisson electrons, hard walls, parabolic band, no holes."""
    z = np.arange(0, length + h / 2, h)
    mu = np.full(z.size, bulk_level(doping))
    hop = H2 / MASS / h**2
    dos2d = MASS / (2 * np.pi * H2)
    for _ in range(150):
        levels, psi = eigh_tridiagonal(2 * hop - mu[1:-1], np.full(z.size - 3, -hop),
                                       select='v', select_range=(-1.0, 0.5))
        prob = np.zeros((z.size, levels.size))
        prob[1:-1] = psi**2 / h
        old = mu

        def charge(m):
            x = ((m - old)[:, None] - levels) / KT
            n = dos2d * KT * (prob * np.logaddexp(0, x)).sum(axis=1)
            return n - doping, dos2d * (prob * expit(x)).sum(axis=1)

        mu = solve_poisson(charge, old, h, states, cnl)
        if np.max(np.abs(mu - old)) < 1e-6:
            return z, mu, levels[0], charge(mu)[0]
    raise RuntimeError("Schroedinger-Poisson iteration did not converge")


nd, dit = DONORS * VOL, STATES * AREA
mu_s, mu_b, n_ss = balance(nd, CNL, dit)

# Carrier density against the fugacity series of the Fermi gas
j = np.arange(1, 80)
series = 2 * (MASS * KT / (4 * np.pi * H2))**1.5 * np.sum((-1.0)**(j + 1) * np.exp(-j) / j**1.5)
assert abs(density(-KT, MASS)[0][0] / series - 1) < 1e-6

# Surface charge by counting empty donors and filled acceptors (energy from CNL)
gap_to_cnl = CNL - mu_s
empty = dit * quad(lambda x: expit(-(x + gap_to_cnl) / KT), -0.6, 0, epsabs=1e-12)[0]
filled = dit * quad(lambda x: expit(-(x + gap_to_cnl) / KT), 0, 0.6, epsabs=1e-12)[0]
assert abs((empty - filled) / n_ss - 1) < 1e-5
assert abs(empty / (dit * KT * np.log1p(np.exp(gap_to_cnl / KT))) - 1) < 1e-5
assert abs(filled / (dit * KT * np.log1p(np.exp(-gap_to_cnl / KT))) - 1) < 1e-5

# Uneven state density exp(x/slope): neutral Fermi level moves off the CNL
SLOPE = 0.3


def uneven_charge(fermi):
    don = quad(lambda x: np.exp(x / SLOPE) * expit((x - fermi) / KT), -0.6, 0)[0]
    acc = quad(lambda x: np.exp(x / SLOPE) * expit((fermi - x) / KT), 0, 0.6)[0]
    return don - acc


neutral_shift = brentq(uneven_charge, -0.1, 0.1)
assert abs(neutral_shift / (-np.pi**2 / 6 * KT**2 / SLOPE) - 1) < 0.05

# Mesh solution against the algebraic balance, and the sign rule
cases = [("n 2e16, CNL +0.15", 2e16, 0.15, 0.0),
         ("n 2e16, CNL -0.01", 2e16, -0.01, 0.0),
         ("n 2e16, CNL -0.20", 2e16, -0.20, 0.0),
         ("n 3e18, CNL +0.15", 3e18, 0.15, 0.0),
         ("n 3e18, +0.15, Kane", 3e18, 0.15, 1 / GAP),
         ("p 1e17, CNL +0.15", -1e17, 0.15, 0.0)]
case_rows = []
for name, dop, cnl, alpha in cases:
    z, mu = mesh_solution(dop * VOL, cnl, dit, alpha)
    a_s, a_b, a_n = balance(dop * VOL, cnl, dit, alpha=alpha)
    assert abs(mu[0] - a_s) < 3e-4, (name, mu[0], a_s)
    assert min(a_b, cnl) < mu[0] < max(a_b, cnl)
    bent_down = mu[0] > mu[-1]
    assert bent_down == (cnl > a_b)
    case_rows.append((name, a_b, a_s, a_n))
    if name == cases[0][0]:
        s = excess(mu, nd)[0]
        depth = np.trapezoid(z * s, z) / np.trapezoid(s, z) if hasattr(np, "trapezoid") \
            else np.trapz(z * s, z) / np.trapz(s, z)
        assert abs(K * n_ss * depth / (mu_s - mu_b) - 1) < 5e-3
    if dop < 0:
        n_inv = density(mu, MASS)[0]
        p_type_electrons = 0.5 * (z[1] - z[0]) * np.sum(n_inv[1:] + n_inv[:-1])

# Limits of few and many surface states, and the threshold for a degenerate surface
few = 1e10 * AREA
assert abs((CNL - mesh_solution(nd, CNL, few)[1][0]) / (CNL - mu_b) - 1) < 0.01
many = 1e16 * AREA
saturation = screening_charge(CNL, mu_b, nd)
assert abs(many * (CNL - mesh_solution(nd, CNL, many)[1][0]) / saturation - 1) < 0.01
threshold = screening_charge(0.0, mu_b, nd) / CNL
assert mesh_solution(nd, CNL, 0.9 * threshold)[1][0] < 0 < mesh_solution(nd, CNL, 1.1 * threshold)[1][0]


# Cold, lightly doped closed form against the full statistics at 10 K
def cold_charge(x):
    n = (x * MASS / H2)**1.5 / (3 * np.pi**2)
    return np.sqrt(4 * n * x / (5 * K))


cold = dict(kT=10 * KB, points=4000)
cold_full = screening_charge(0.1, bulk_level(1e13 * VOL, **cold), 1e13 * VOL, **cold)
assert abs(cold_full / cold_charge(0.1) - 1) < 2e-3
mu_hand = brentq(lambda x: dit * (CNL - x) - cold_charge(x), 1e-6, CNL)

# Effects left out of the main model
kane_s, kane_b, kane_n = balance(nd, CNL, dit, alpha=1 / GAP)
cool_s, cool_b, cool_n = balance(nd, CNL, dit, kT=77 * KB)
zq, mq, ground, sq = quantum_solution(nd, CNL, dit)
quantum_n = dit * (CNL - mq[0])
front = zq <= 200
quantum_depth = np.sum(zq[front] * sq[front]) * (zq[1] - zq[0]) / quantum_n
fine_n = dit * (CNL - quantum_solution(nd, CNL, dit, h=0.25)[1][0])
short_n = dit * (CNL - quantum_solution(nd, CNL, dit, length=300.0)[1][0])
wall_bending = quantum_solution(nd, CNL, 0.0)[1][0] - mu_b
assert abs(mq[mq.size // 2] - mu_b) < 1e-3      # subband sum recovers the bulk
assert abs(fine_n / quantum_n - 1) < 0.02 and abs(short_n / quantum_n - 1) < 0.02
assert 0 < quantum_n < n_ss
surface_n = density(mu_s, MASS)[0][0]
exchange = K / (4 * np.pi) * (3 * np.pi**2 * surface_n)**(1 / 3) / np.pi

print(f"gap {GAP} eV, electron mass {MASS}, hole mass {HOLE_MASS} m_e")
print(f"relative permittivity {EPS_R}, temperature {TEMP:.0f} K, kT {KT*1e3:.2f} meV")
print(f"donors {DONORS:.1e} cm^-3, CNL {CNL} eV above CBM, D {STATES:.1e} cm^-2 eV^-1")
print(f"K = e^2/permittivity: {K:.4f} eV nm")
print("MAIN MODEL (local parabolic gas)")
print(f"bulk Fermi level from CBM: {mu_b*1e3:.1f} meV")
print(f"surface Fermi level from CBM: {mu_s*1e3:.1f} meV")
print(f"downward bending: {(mu_s-mu_b)*1e3:.1f} meV")
print(f"CNL above surface Fermi level: {gap_to_cnl*1e3:.1f} meV")
print(f"net positive surface charge: {n_ss/AREA:.3e} e/cm^2")
print(f"  same in charge units: {n_ss/AREA*e*1e6:.4f} uC/cm^2")
print(f"  empty donor-like states: {empty/AREA:.3e} cm^-2")
print(f"  filled acceptor-like states: {filled/AREA:.3e} cm^-2")
print(f"surface field: {K*n_ss*10:.4f} MV/cm")
print(f"mean depth of screening charge: {depth:.2f} nm")
print(f"electron density at surface: {surface_n/VOL:.3e} cm^-3")
print(f"threshold D for Fermi level at CBM: {threshold/AREA:.3e} cm^-2 eV^-1")
print(f"sheet density for pinning at CNL: {saturation/AREA:.3e} cm^-2")
print(f"cold hand estimate: level {mu_hand*1e3:.1f} meV, sheet {cold_charge(mu_hand)/AREA:.3e} cm^-2")
print(f"uneven D (e-fold per {SLOPE} eV): neutral level shift {neutral_shift*1e3:.2f} meV")
print("VARY D: D (cm^-2 eV^-1), surface level (meV), sheet charge (e/cm^2)")
for d in (1e10, 1e11, 1e12, 1e13, 1e14):
    r = balance(nd, CNL, d * AREA)
    print(f"  {d:.0e}  {r[0]*1e3:7.1f}  {r[2]/AREA:.3e}")
print("VARY CNL: CNL (eV), surface level (meV), sheet charge (e/cm^2)")
for c in (0.10, 0.15, 0.20):
    r = balance(nd, c, dit)
    print(f"  {c:.2f}  {r[0]*1e3:7.1f}  {r[2]/AREA:.3e}")
print("CASES (local gas): doping cm^-3, CNL eV | bulk, surface level (meV) | charge (e/cm^2)")
for name, b, s_level, q in case_rows:
    print(f"  {name:20s} | {b*1e3:7.1f} {s_level*1e3:7.1f} | {q/AREA:+.3e}")
print(f"electrons in the p-type inversion layer (local gas): {p_type_electrons/AREA:.3e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"Kane band: level {kane_s*1e3:.1f} meV, sheet {kane_n/AREA:.3e} cm^-2 ({100*(kane_n/n_ss-1):+.1f} %)")
print(f"77 K: level {cool_s*1e3:.1f} meV, sheet {cool_n/AREA:.3e} cm^-2 ({100*(cool_n/n_ss-1):+.1f} %)")
print(f"quantized: level {mq[0]*1e3:.1f} meV, sheet {quantum_n/AREA:.3e} cm^-2 ({100*(quantum_n/n_ss-1):+.1f} %)")
print(f"  lowest subband above surface CBM: {(ground+mq[0])*1e3:.1f} meV")
print(f"  Fermi level above lowest subband: {-ground*1e3:.1f} meV")
print(f"  mean depth of screening charge: {quantum_depth:.2f} nm")
print(f"  sheet shift, mesh 0.5 to 0.25 nm: {100*(fine_n/quantum_n-1):+.3f} %")
print(f"  sheet shift, slab 400 to 300 nm: {100*(short_n/quantum_n-1):+.4f} %")
print(f"  bending by hard wall alone, D = 0: {wall_bending*1e3:.2f} meV")
print(f"exchange lowering at surface density (cold formula): {exchange*1e3:.1f} meV")
print(f"gap minus bending (no band overlap if positive): {(GAP-mu_s+mu_b)*1e3:.1f} meV")
print("tests ok")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 145, in <module>
    assert abs((empty - filled) / n_ss - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's state count, not in the physics. The integral for empty donor-like states used the occupation probability f where it needed the emptiness probability 1 − f, so it counted filled donors. The sign of the exponent in that one integrand is corrected; the tested quantity, the formula and the tolerance stay as they were. The mean-depth integral now also uses scipy's trapezoid rule in place of a switch between numpy versions, which does not change its value.

Repair:

```diff
@@ -14,5 +14,5 @@
 import numpy as np
 from scipy.constants import e, epsilon_0, hbar, m_e, k
-from scipy.integrate import quad
+from scipy.integrate import quad, trapezoid
 from scipy.linalg import eigh_tridiagonal, solve_banded
 from scipy.optimize import brentq
@@ -139,7 +139,8 @@
 assert abs(density(-KT, MASS)[0][0] / series - 1) < 1e-6
 
-# Surface charge by counting empty donors and filled acceptors (energy from CNL)
+# Surface charge by counting empty donors and filled acceptors.
+# x is the state energy from the CNL; the Fermi level sits at x = -gap_to_cnl.
 gap_to_cnl = CNL - mu_s
-empty = dit * quad(lambda x: expit(-(x + gap_to_cnl) / KT), -0.6, 0, epsabs=1e-12)[0]
+empty = dit * quad(lambda x: expit((x + gap_to_cnl) / KT), -0.6, 0, epsabs=1e-12)[0]
 filled = dit * quad(lambda x: expit(-(x + gap_to_cnl) / KT), 0, 0.6, epsabs=1e-12)[0]
 assert abs((empty - filled) / n_ss - 1) < 1e-5
@@ -178,10 +179,8 @@
     if name == cases[0][0]:
         s = excess(mu, nd)[0]
-        depth = np.trapezoid(z * s, z) / np.trapezoid(s, z) if hasattr(np, "trapezoid") \
-            else np.trapz(z * s, z) / np.trapz(s, z)
+        depth = trapezoid(z * s, z) / trapezoid(s, z)
         assert abs(K * n_ss * depth / (mu_s - mu_b) - 1) < 5e-3
     if dop < 0:
-        n_inv = density(mu, MASS)[0]
-        p_type_electrons = 0.5 * (z[1] - z[0]) * np.sum(n_inv[1:] + n_inv[:-1])
+        p_type_electrons = trapezoid(density(mu, MASS)[0], z)
 
 # Limits of few and many surface states, and the threshold for a degenerate surface
```

After the repair:

```
gap 0.354 eV, electron mass 0.023, hole mass 0.41 m_e
relative permittivity 15.1, temperature 300 K, kT 25.85 meV
donors 2.0e+16 cm^-3, CNL 0.15 eV above CBM, D 1.0e+13 cm^-2 eV^-1
K = e^2/permittivity: 1.1984 eV nm
MAIN MODEL (local parabolic gas)
bulk Fermi level from CBM: -36.0 meV
surface Fermi level from CBM: 91.4 meV
downward bending: 127.4 meV
CNL above surface Fermi level: 58.6 meV
net positive surface charge: 5.862e+11 e/cm^2
  same in charge units: 0.0939 uC/cm^2
  empty donor-like states: 6.117e+11 cm^-2
  filled acceptor-like states: 2.548e+10 cm^-2
surface field: 0.0702 MV/cm
mean depth of screening charge: 18.14 nm
electron density at surface: 4.839e+17 cm^-3
threshold D for Fermi level at CBM: 7.217e+11 cm^-2 eV^-1
sheet density for pinning at CNL: 1.009e+12 cm^-2
cold hand estimate: level 95.4 meV, sheet 5.456e+11 cm^-2
uneven D (e-fold per 0.3 eV): neutral level shift -3.67 meV
VARY D: D (cm^-2 eV^-1), surface level (meV), sheet charge (e/cm^2)
  1e+10    -35.3  1.853e+09
  1e+11    -29.0  1.790e+10
  1e+12      8.7  1.413e+11
  1e+13     91.4  5.862e+11
  1e+14    140.6  9.370e+11
VARY CNL: CNL (eV), surface level (meV), sheet charge (e/cm^2)
  0.10     60.5  3.947e+11
  0.15     91.4  5.862e+11
  0.20    120.9  7.909e+11
CASES (local gas): doping cm^-3, CNL eV | bulk, surface level (meV) | charge (e/cm^2)
  n 2e16, CNL +0.15    |   -36.0    91.4 | +5.862e+11
  n 2e16, CNL -0.01    |   -36.0   -15.6 | +5.612e+10
  n 2e16, CNL -0.20    |   -36.0  -179.5 | -2.055e+11
  n 3e18, CNL +0.15    |   328.1   240.8 | -9.076e+11
  n 3e18, +0.15, Kane  |   201.3   181.0 | -3.098e+11
  p 1e17, CNL +0.15    |  -245.9    66.1 | +8.387e+11
electrons in the p-type inversion layer (local gas): 1.585e+11 cm^-2
NEGLECTED EFFECTS
Kane band: level 84.1 meV, sheet 6.595e+11 cm^-2 (+12.5 %)
77 K: level 96.7 meV, sheet 5.329e+11 cm^-2 (-9.1 %)
quantized: level 102.7 meV, sheet 4.728e+11 cm^-2 (-19.3 %)
  lowest subband above surface CBM: 78.4 meV
  Fermi level above lowest subband: 24.3 meV
  mean depth of screening charge: 24.26 nm
  sheet shift, mesh 0.5 to 0.25 nm: -0.014 %
  sheet shift, slab 400 to 300 nm: -0.0002 %
  bending by hard wall alone, D = 0: 5.76 meV
exchange lowering at surface density (cold formula): 7.4 meV
gap minus bending (no band overlap if positive): 226.6 meV
tests ok
```
